**Reversing a bilayer membrane: same downstream flux, different stored gas**

For linear sorption c = S u and constant diffusivity D in each layer, the program tests that reversing an initially empty bilayer leaves its downstream flux unchanged after an upstream pressure step. Here u is the local equilibrium pressure, L the layer thickness, R = L/(DS) its resistance and C = SL its capacity. Finite-volume diffusion is compared with numerically inverted Laplace transforms for the outlet flux, inlet flux and stored-gas difference, and with the formulas for time lag and steady inventory. Further assertions cover layers with equal S√D, full reversal of three layers, closed receivers and saturating sorption sites. For the PET/LDPE example, both orders give a steady oxygen flux of 192.6 cm³(STP)/(m² day) and a lag of 89.6 s. The steady stored gas is 0.494 cm³(STP)/m² with PET upstream and 2.846 cm³(STP)/m² with LDPE upstream. Among the neglected effects sized for this laminate, a 0.5 K temperature difference between runs is the largest for the weak sorption saturation assumed in PET (affinity 0.04 atm⁻¹), changing the flux by 2.3% and the lag by 3.1%.

## Numerical verification

```python
# Result under test: for a two-layer membrane with linear sorption c = S*u and
# constant diffusivity D in each layer, initially empty, with a pressure step
# upstream and zero pressure downstream, the downstream flux J(t) is unchanged
# when the membrane is reversed. The stored gas is unchanged only if
# S*sqrt(D) is the same in both layers.
# Symbols: u local equilibrium pressure (atm), L thickness (cm), D (cm2/s),
# S solubility (cm3(STP)/(cm3 atm)), R = L/(D S) resistance, C = S L capacity.
# A layer is the tuple (D, S, L); the first layer in a list faces upstream.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import simpson, solve_ivp


def network(layers, cells, receiver=None):
    """Finite-volume capacities, conductance matrix, inlet and outlet links."""
    cap = np.concatenate([np.full(n, S * L / n)
                          for (D, S, L), n in zip(layers, cells)])
    half = np.concatenate([np.full(n, L / (D * S) / (2 * n))
                           for (D, S, L), n in zip(layers, cells)])
    links = 1 / (half[:-1] + half[1:])
    g_in, g_out = 1 / half[0], 1 / half[-1]
    outlet = np.zeros(len(cap))
    outlet[-1] = g_out
    end_link = g_out
    if receiver is not None:  # closed volume instead of zero pressure
        cap = np.append(cap, receiver)
        links = np.append(links, g_out)
        outlet = np.append(outlet, -g_out)
        end_link = 0.0
    diagonal = np.zeros(len(cap))
    diagonal[:-1] += links
    diagonal[1:] += links
    diagonal[0] += g_in
    diagonal[-1] += end_link
    G = np.diag(diagonal) - np.diag(links, 1) - np.diag(links, -1)
    return cap, G, g_in, outlet


def transient(layers, cells, times, receiver=None):
    """Outlet flux, inlet flux and membrane inventory after a 1 atm step."""
    cap, G, g_in, outlet = network(layers, cells, receiver)
    source = np.zeros(len(cap))
    source[0] = g_in
    final = np.linalg.solve(G, source)
    root = np.sqrt(cap)
    rates, modes = np.linalg.eigh(G / np.outer(root, root))
    weights = modes.T @ (root * final)
    decay = np.exp(-np.outer(rates, times)) * weights[:, None]
    u = final[:, None] - (modes @ decay) / root[:, None]
    n = sum(cells)
    return outlet @ u, g_in * (1 - u[0]), cap[:n] @ u[:n]


def resistance_capacity(layer):
    D, S, L = layer
    return L / (D * S), S * L


def flux_and_lag(a, b):
    R1, C1 = resistance_capacity(a)
    R2, C2 = resistance_capacity(b)
    R = R1 + R2
    lag = (C1 * R1**2 / 6 + C2 * R2**2 / 6 + R1 * R2 * (C1 + C2) / 2) / R
    return 1 / R, lag


def steady_inventory(a, b):
    R1, C1 = resistance_capacity(a)
    R2, C2 = resistance_capacity(b)
    return (C1 * (R1 + 2 * R2) + C2 * R2) / (2 * (R1 + R2))


def laplace_result(a, b, t, kind):
    """Invert the derived transforms for a 1 atm step, a facing upstream."""
    (D1, S1, L1), (D2, S2, L2) = a, b
    e1, e2 = S1 * D1**0.5, S2 * D2**0.5

    def transform(s):
        q = mp.sqrt(s)
        x, y = q * L1 / D1**0.5, q * L2 / D2**0.5
        ss, cc = mp.sinh(x) * mp.sinh(y), mp.cosh(x) * mp.cosh(y)
        B = (mp.sinh(x) * mp.cosh(y) / e1 + mp.cosh(x) * mp.sinh(y) / e2) / q
        if kind == "out":
            return 1 / (s * B)
        if kind == "in":
            return (cc + e1 / e2 * ss) / (s * B)
        return (e1 / e2 - e2 / e1) * ss / (s**2 * B)  # stored difference
    return float(mp.invertlaplace(transform, t, method="talbot"))


def saturating_outflow(layers, cells, times, fractions, affinity):
    """Outlet flux when part of the sorption sites saturates with pressure."""
    cap, G, g_in, outlet = network(layers, cells)
    part = np.repeat(fractions, cells)
    source = np.zeros(len(cap))
    source[0] = g_in

    def rate(t, u):
        capacity = cap * (1 - part + part / (1 + affinity * u)**2)
        return (source - G @ u) / capacity
    run = solve_ivp(rate, (0, times[-1]), np.zeros(len(cap)), method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-12, lband=1, uband=1)
    assert run.success
    return outlet @ run.y


# Example: oxygen in PET and LDPE, rough typical values near room temperature
T = 298.15
pet = (4e-9, 0.07, 12e-4)
ldpe = (5e-7, 0.05, 50e-4)
J_steady, lag = flux_and_lag(pet, ldpe)
grid_pl, grid_lp = (150, 110), (130, 170)

# Reversal and the derived transforms against direct diffusion
times = np.array([20.0, 60.0, 150.0, 400.0])
out_pl, in_pl, store_pl = transient([pet, ldpe], grid_pl, times)
out_lp, in_lp, store_lp = transient([ldpe, pet], grid_lp, times)
reversal_error = np.max(np.abs(out_pl - out_lp)) / J_steady
assert reversal_error < 2e-4
inverse_out = np.array([laplace_result(pet, ldpe, t, "out") for t in times])
assert np.max(np.abs(out_pl - inverse_out)) < 2e-4 * J_steady
for a, b, simulated in ((pet, ldpe, in_pl), (ldpe, pet, in_lp)):
    inverse_in = np.array([laplace_result(a, b, t, "in") for t in times])
    assert np.allclose(simulated, inverse_in, rtol=1e-3)
inverse_store = np.array([laplace_result(pet, ldpe, t, "store") for t in times])
assert np.allclose(store_pl - store_lp, inverse_store, rtol=1e-3)

# Time lag from the simulated flux, in both orders
dense = np.linspace(0, 15 * lag, 3001)
lags = []
for order, grid in (([pet, ldpe], grid_pl), ([ldpe, pet], grid_lp)):
    flux = transient(order, grid, dense)[0]
    lags.append(simpson(1 - flux / J_steady, x=dense))
    assert abs(lags[-1] / lag - 1) < 1e-3

# Steady stored gas
N_pl, N_lp = steady_inventory(pet, ldpe), steady_inventory(ldpe, pet)
late = np.array([40 * lag])
assert abs(transient([pet, ldpe], grid_pl, late)[2][0] / N_pl - 1) < 1e-6
assert abs(transient([ldpe, pet], grid_lp, late)[2][0] / N_lp - 1) < 1e-6
R_pet, C_pet = resistance_capacity(pet)
R_ldpe, C_ldpe = resistance_capacity(ldpe)
R_total = R_pet + R_ldpe
assert np.isclose(N_pl - N_lp, (C_pet * R_ldpe - C_ldpe * R_pet) / R_total)
assert np.isclose(N_pl + N_lp, C_pet + C_ldpe)

# Equal S*sqrt(D) gives equal inventory at all times; unequal does not
a, matched, unmatched = (1.0, 1.0, 1.0), (4.0, 0.5, 3.0), (4.0, 1.0, 3.0)
model_times = np.array([0.05, 0.2, 0.6, 2.0, 10.0])
for b, equal in ((matched, True), (unmatched, False)):
    first = transient([a, b], (120, 120), model_times)[2]
    second = transient([b, a], (120, 120), model_times)[2]
    difference = np.max(np.abs(first - second)) / (a[1] * a[2] + b[1] * b[2])
    assert difference < 1e-3 if equal else difference > 0.05

# Three layers: full reversal keeps the flux, exchanging the first two does not
c = (0.5, 3.0, 0.7)
fine_times = np.linspace(0.1, 12, 200)
J3 = 1 / sum(resistance_capacity(layer)[0] for layer in (a, unmatched, c))
abc = transient([a, unmatched, c], (90, 80, 100), fine_times)[0]
cba = transient([c, unmatched, a], (80, 100, 90), fine_times)[0]
bac = transient([unmatched, a, c], (80, 90, 100), fine_times)[0]
assert np.max(np.abs(abc - cba)) < 5e-4 * J3
assert np.max(np.abs(abc - bac)) > 0.01 * J3

# Closed receiver: orientation matters if S*sqrt(D) differs between the layers,
# with a simple law for a large receiver
J2 = flux_and_lag(a, unmatched)[0]
small = [transient(o, (60, 60), fine_times, 1.0)[0]
         for o in ([a, unmatched], [unmatched, a])]
assert np.max(np.abs(small[0] - small[1])) > 0.02 * J2
large = [transient(o, (60, 60), np.array([15.0]), 1000.0)[0][0]
         for o in ([a, unmatched], [unmatched, a])]
law = (steady_inventory(a, unmatched) - steady_inventory(unmatched, a)) / 1000
assert abs((large[0] - large[1]) / J2 / law - 1) < 0.05

# Saturating sites break the equality
sat, plain = (1 / 3, 3.0, 1.0), (1.0, 1.0, 1.0)
sat_times = np.linspace(0.02, 6, 200)
sat_first = saturating_outflow([sat, plain], (40, 40), sat_times, [0.9, 0], 20)
sat_last = saturating_outflow([plain, sat], (40, 40), sat_times, [0, 0.9], 20)
strong_break = np.max(np.abs(sat_first - sat_last)) * 2.0  # steady flux is 1/2
assert strong_break > 0.02

# Sizes of neglected effects for the laminate
site_fraction, affinity = 0.5, 0.04  # rough, affinity in 1/atm
window = np.linspace(5, 10 * lag, 200)
breaks = []
for strength in (0.0, affinity):
    one = saturating_outflow([pet, ldpe], (40, 40), window,
                             [site_fraction, 0], strength)
    two = saturating_outflow([ldpe, pet], (40, 40), window,
                             [0, site_fraction], strength)
    breaks.append(np.max(np.abs(one - two)) / J_steady)
assert breaks[0] < 5e-6

k_eV = constants.k / constants.e
dT = 0.5
energies = {"PET": (0.50, -0.15), "LDPE": (0.42, 0.0)}  # rough, eV


def warmed(layer, name):
    D, S, L = layer
    x = (1 / T - 1 / (T + dT)) / k_eV
    E_D, H_S = energies[name]
    return D * np.exp(E_D * x), S * np.exp(H_S * x), L


J_warm, lag_warm = flux_and_lag(warmed(pet, "PET"), warmed(ldpe, "LDPE"))
depth = 10.0  # closed receiver volume per membrane area, cm
gas_capacity = 273.15 / T  # cm3(STP) per cm3 and atm
receiver_effect = abs(N_pl - N_lp) / (depth * gas_capacity)
film, D_gas = 0.1, 0.2  # cm and cm2/s, rough
film_effect = film / (D_gas * gas_capacity) / R_total

# Printed results
day, area = 86400.0, 1e4
molar_volume = constants.R * 273.15 / constants.atm * 1e6  # cm3(STP)/mol
print(f"Temperature {T:.2f} K, pressure step {constants.atm/constants.torr:.0f} Torr")
for name, (D, S, L) in (("PET", pet), ("LDPE", ldpe)):
    print(f"{name}: L = {L*1e4:.0f} um, D = {D:.1e} cm2/s")
    print(f"{name}: S = {S:.3f} cm3(STP)/(cm3 atm)")
    print(f"{name}: R = {L/(D*S):.3e} atm cm2 s/cm3(STP)")
    print(f"{name}: C = {S*L*area:.3f} cm3(STP)/(m2 atm)")
    print(f"{name}: S*sqrt(D) = {S*D**0.5:.3e} cm3(STP)/(cm2 atm s^0.5)")
    print(f"{name} alone: lag L^2/(6D) = {L*L/(6*D):.2f} s")
print(f"Steady flux, both orders: {J_steady*area*day:.1f} cm3(STP)/(m2 day)")
print(f"Steady flux, converted: {J_steady*area/molar_volume*1e9:.1f} nmol/(m2 s)")
print(f"Time lag, formula: {lag:.2f} s")
print(f"Time lag, simulated, PET upstream: {lags[0]:.2f} s")
print(f"Time lag, simulated, LDPE upstream: {lags[1]:.2f} s")
print(f"Contact pressure, PET upstream: {760*R_ldpe/R_total:.1f} Torr")
print(f"Contact pressure, LDPE upstream: {760*R_pet/R_total:.1f} Torr")
print("Below: first value PET upstream, second LDPE upstream")
for i, t in enumerate(times):
    f = area * day
    print(f"t={t:.0f} s outlet: {out_pl[i]*f:.2f}, {out_lp[i]*f:.2f} cm3(STP)/(m2 day)")
    print(f"t={t:.0f} s inlet: {in_pl[i]*f:.1f}, {in_lp[i]*f:.1f} cm3(STP)/(m2 day)")
    print(f"t={t:.0f} s stored: {store_pl[i]*area:.3f}, {store_lp[i]*area:.3f} cm3(STP)/m2")
print(f"Steady stored: {N_pl*area:.3f}, {N_lp*area:.3f} cm3(STP)/m2")
print(f"Stored difference: {(N_lp-N_pl)*area:.3f} cm3(STP)/m2")
print(f"Stored difference, converted: {(N_lp-N_pl)*area/molar_volume*1e6:.1f} umol/m2")
print(f"Stored ratio, LDPE upstream / PET upstream: {N_lp/N_pl:.2f}")
print(f"Largest outlet mismatch / steady flux (grid): {reversal_error:.1e}")
print(f"PET E_D, H_S: {energies['PET'][0]:.2f}, {energies['PET'][1]:.2f} eV")
print(f"LDPE E_D, H_S: {energies['LDPE'][0]:.2f}, {energies['LDPE'][1]:.2f} eV")
print(f"Run warmer by {dT} K: flux {100*(J_warm/J_steady-1):+.2f} %, lag {100*(lag_warm/lag-1):+.2f} %")
print(f"PET saturating share {site_fraction}, affinity {affinity} 1/atm")
print(f"Saturation: orientation effect / steady flux {breaks[1]:.1e}")
print(f"Same solver without saturation: {breaks[0]:.1e}")
print(f"Strong saturation model case: {100*strong_break:.1f} % of steady flux")
print(f"Closed receiver {depth:.0f} cm deep: relative flux effect {receiver_effect:.1e}")
print(f"Gas film {film*10:.0f} mm, D {D_gas} cm2/s: resistance share {film_effect:.1e}")
print("tests ok")
```

Printed output:

```
Temperature 298.15 K, pressure step 760 Torr
PET: L = 12 um, D = 4.0e-09 cm2/s
PET: S = 0.070 cm3(STP)/(cm3 atm)
PET: R = 4.286e+06 atm cm2 s/cm3(STP)
PET: C = 0.840 cm3(STP)/(m2 atm)
PET: S*sqrt(D) = 4.427e-06 cm3(STP)/(cm2 atm s^0.5)
PET alone: lag L^2/(6D) = 60.00 s
LDPE: L = 50 um, D = 5.0e-07 cm2/s
LDPE: S = 0.050 cm3(STP)/(cm3 atm)
LDPE: R = 2.000e+05 atm cm2 s/cm3(STP)
LDPE: C = 2.500 cm3(STP)/(m2 atm)
LDPE: S*sqrt(D) = 3.536e-05 cm3(STP)/(cm2 atm s^0.5)
LDPE alone: lag L^2/(6D) = 8.33 s
Steady flux, both orders: 192.6 cm3(STP)/(m2 day)
Steady flux, converted: 99.5 nmol/(m2 s)
Time lag, formula: 89.61 s
Time lag, simulated, PET upstream: 89.61 s
Time lag, simulated, LDPE upstream: 89.61 s
Contact pressure, PET upstream: 33.9 Torr
Contact pressure, LDPE upstream: 726.1 Torr
Below: first value PET upstream, second LDPE upstream
t=20 s outlet: 0.36, 0.36 cm3(STP)/(m2 day)
t=20 s inlet: 482.6, 3362.1 cm3(STP)/(m2 day)
t=20 s stored: 0.223, 1.753 cm3(STP)/m2
t=60 s outlet: 57.74, 57.74 cm3(STP)/(m2 day)
t=60 s inlet: 279.7, 816.3 cm3(STP)/(m2 day)
t=60 s stored: 0.377, 2.536 cm3(STP)/m2
t=150 s outlet: 172.40, 172.40 cm3(STP)/(m2 day)
t=150 s inlet: 202.5, 237.7 cm3(STP)/(m2 day)
t=150 s stored: 0.480, 2.814 cm3(STP)/m2
t=400 s outlet: 192.55, 192.55 cm3(STP)/(m2 day)
t=400 s inlet: 192.6, 192.7 cm3(STP)/(m2 day)
t=400 s stored: 0.494, 2.845 cm3(STP)/m2
Steady stored: 0.494, 2.846 cm3(STP)/m2
Stored difference: 2.351 cm3(STP)/m2
Stored difference, converted: 104.9 umol/m2
Stored ratio, LDPE upstream / PET upstream: 5.75
Largest outlet mismatch / steady flux (grid): 2.1e-06
PET E_D, H_S: 0.50, -0.15 eV
LDPE E_D, H_S: 0.42, 0.00 eV
Run warmer by 0.5 K: flux +2.33 %, lag -3.09 %
PET saturating share 0.5, affinity 0.04 1/atm
Saturation: orientation effect / steady flux 7.3e-04
Same solver without saturation: 2.2e-09
Strong saturation model case: 27.5 % of steady flux
Closed receiver 10 cm deep: relative flux effect 2.6e-05
Gas film 1 mm, D 0.2 cm2/s: resistance share 1.2e-07
tests ok
```
